\section*{How a 5 kJ/mol Error at 900 K Changes an Equilibrium Constant}

\section{What the error does}

A thermodynamic calculation for a growth reactor can predict that a gas mixture deposits a film when the same mixture would in fact etch it. No mistake in the algebra is needed. It can be enough that the mixture lies near the border between the two and that the Gibbs energy used for the reaction is too low by a few kilojoules per mole. Such an error looks harmless beside reaction enthalpies of a hundred kilojoules per mole or more, but the enthalpy is the wrong thing to compare it with. The Gibbs energy enters the equilibrium constant through an exponential, and the scale on which the exponential responds is the thermal energy $RT$.

For a reaction with standard Gibbs energy $\Delta G^\circ$, the equilibrium constant is
\begin{equation}
K=e^{-\Delta G^\circ/RT},
\label{eq:K}
\end{equation}
a relation derived below. At $T=900$ K, the gas constant $R\simeq 8.3$ J/(mol K) gives $RT\simeq 7.5$ kJ/mol. An error of 5 kJ/mol is therefore two thirds of $RT$. Since $\ln 2\simeq 0.69$ is close to two thirds, $K$ changes by nearly a factor of two.

The same estimate can be made for a single reaction event. Dividing 5 kJ/mol by Avogadro's number gives 0.052 eV, while $k_{\rm B}T$ at 900 K is 0.078 eV. The ratio is again two thirds.

The estimate leaves three questions open: what the error refers to, whether the factor depends on the gas mixture, and what it does to the amount of solid deposited.

\section{From the Gibbs energy to the equilibrium constant}

Consider one reaction between ideal gases and one pure solid, at uniform temperature $T$ and total pressure $P$. The gas coefficients $\nu_i$ are positive for products and negative for reactants. The solid is a product with coefficient $+1$. The extent $\xi$ is the number of moles of solid deposited; a negative $\xi$ means that solid has been etched. The gas amounts are
\begin{equation}
n_i=n_i^0+\nu_i\xi,\qquad N=\sum_i n_i ,\qquad p_i=\frac{n_i}{N}P ,
\label{eq:amounts}
\end{equation}
where $n_i^0$ are the amounts in the feed. All sums and products over $i$ run over the gases alone. A substrate is assumed to supply enough solid that some is present at equilibrium.

The chemical potentials are
\begin{equation}
\mu_i=\mu_i^\circ+RT\ln\frac{p_i}{p^\circ},\qquad \mu_s=\mu_s^\circ ,
\end{equation}
with $p^\circ=1$ bar. The second expression says that the solid is pure, so its activity is one. If $n_s$ is the amount of solid, the total Gibbs energy is $G=n_s\mu_s+\sum_i n_i\mu_i$. Its derivative at fixed $T$ and $P$ is
\begin{equation}
\frac{dG}{d\xi}=\mu_s^\circ+\sum_i\nu_i\mu_i+\sum_i n_i\frac{d\mu_i}{d\xi}.
\end{equation}
The last sum vanishes. From Eq.~(\ref{eq:amounts}), $\ln p_i=\ln n_i-\ln N+\ln P$, and hence
\begin{align}
\sum_i n_i\frac{d\mu_i}{d\xi}
&=RT\sum_i n_i\left(\frac{1}{n_i}\frac{dn_i}{d\xi}-\frac{1}{N}\frac{dN}{d\xi}\right)\nonumber\\
&=RT\left(\frac{dN}{d\xi}-\frac{dN}{d\xi}\right)=0 .
\end{align}
Now define
\begin{equation}
\Delta G^\circ=\mu_s^\circ+\sum_i\nu_i\mu_i^\circ,\qquad
Q=\prod_i\left(\frac{p_i}{p^\circ}\right)^{\nu_i}.
\end{equation}
The derivative becomes
\begin{equation}
\frac{dG}{d\xi}=\Delta G^\circ+RT\ln Q .
\label{eq:slope}
\end{equation}
At equilibrium $G$ has a minimum, so the derivative is zero and $\ln Q=-\Delta G^\circ/RT$. The value of $Q$ at equilibrium is called $K$, which gives Eq.~(\ref{eq:K}).

Substituting $\Delta G^\circ=-RT\ln K$ into Eq.~(\ref{eq:slope}) gives $dG/d\xi=RT\ln(Q/K)$. If the feed has $Q<K$, deposition lowers $G$. If it has $Q>K$, etching lowers $G$.

\section{The error factor}

Let $\delta$ be the value of $\Delta G^\circ$ used in the calculation minus the true value. Then
\begin{equation}
\frac{K_{\rm used}}{K_{\rm true}}
=\frac{e^{-(\Delta G^\circ+\delta)/RT}}{e^{-\Delta G^\circ/RT}}
=e^{-\delta/RT}.
\label{eq:factor}
\end{equation}
The true $\Delta G^\circ$ has cancelled. Neither the feed nor the total pressure appears, so within this model the factor is the same for every mixture at a given temperature. With $RT=7.483$ kJ/mol,
\begin{equation}
\frac{|\delta|}{RT}=\frac{5}{7.483}=0.668,\qquad e^{0.668}=1.95 .
\end{equation}

A Gibbs energy that is too low makes $K$ too large by 95\%. One that is too high makes $K$ too small by 49\%. These percentages are relative to the true $K$. They differ although the two shifts of $\ln K$ are equal and opposite. With $x=|\delta|/RT$,
\begin{equation}
e^{x}-1=x+\frac{x^2}{2}+\dots,\qquad 1-e^{-x}=x-\frac{x^2}{2}+\dots
\end{equation}
The linear term alone would give 67\% both ways. The quadratic term, $x^2/2\simeq0.22$, raises one figure and lowers the other. An uncertainty of this size is better stated as a factor, or as an interval of $\ln K$, than as a symmetric percentage.

\subsection*{Dependence on temperature}

A factor of exactly two requires $|\delta|/RT=\ln 2$. At 900 K this means $|\delta|=RT\ln2=5.19$ kJ/mol. If the error is held at 5 kJ/mol instead, the required temperature is $|\delta|/(R\ln 2)=868$ K. With the same fixed error, the factor is 2.72 at 600 K and 1.54 at 1400 K. It tends to one when $RT\gg|\delta|$ and grows without limit as $T$ falls towards zero.

Real errors need not stay fixed as the temperature changes. Since $\Delta G^\circ=\Delta H^\circ-T\Delta S^\circ$, an enthalpy error $\delta_H$ and an entropy error $\delta_S$ combine to
\begin{equation}
\delta=\delta_H-T\delta_S .
\end{equation}
At 900 K, an entropy error of $5000/900\simeq5.6$ J/(mol K) does as much damage as an enthalpy error of 5 kJ/mol. For a pure entropy error, $\delta/RT=-\delta_S/R$, and the factor does not depend on temperature at all.

\subsection*{Per mole of what?}

The error is counted per mole of reaction as written. Multiplying every coefficient by $m$ multiplies $\Delta G^\circ$ and $\delta$ by $m$, so $K$ becomes $K^m$ and the error factor is raised to the power $m$. For $m=4$ the factor 1.95 becomes 14.5. The equilibrium mixture is the same in both descriptions, because the condition $Q^m=K^m$ is equivalent to $Q=K$. A quoted error therefore has no definite meaning until the reaction equation is given.

The coefficients also weight the errors of the individual substances. If $\delta_i$ is the error of $\mu_i^\circ$ and $\delta_s$ that of the solid, then $\delta=\delta_s+\sum_i\nu_i\delta_i$. A substance with coefficient $-\tfrac14$ passes on a quarter of its own error, with reversed sign.

\section{Example: GaAs from gallium chloride}

In hydride vapour-phase epitaxy, GaAs can form by the reaction
\begin{equation}
\mathrm{GaCl}+\tfrac14\mathrm{As_4}+\tfrac12\mathrm{H_2}
\rightleftharpoons \mathrm{GaAs(s)}+\mathrm{HCl}.
\end{equation}
Rough rounded values for the reaction are $\Delta H^\circ=-130$ kJ/mol and $\Delta S^\circ=-135$ J/(mol K). At 900 K they give
\begin{equation}
\Delta G^\circ=-130+900\times0.135=-8.5\ \text{kJ/mol},\qquad
K=e^{8.5/7.483}=3.11 .
\end{equation}
In what follows this value plays the part of the true one. It is not known that well: an ideal-gas estimate from molecular constants puts $\Delta S^\circ$ nearer $-129$ J/(mol K) at 900 K, which alone shifts $\Delta G^\circ$ by about 5 kJ/mol, and different tabulated enthalpies of formation can move $\Delta H^\circ$ by 10 kJ/mol or more. The deposited fractions below illustrate the method and are not data for GaAs. The enthalpy and entropy terms nearly cancel, so an error of 5 kJ/mol is only 4\% of $\Delta H^\circ$ but more than half of $\Delta G^\circ$.

The feed contains 0.010 mol GaCl, 0.005 mol As$_4$ and 0.985 mol H$_2$, with no HCl, at a total pressure of 760 Torr. The equilibrium extent was found numerically, by narrowing an interval of $\xi$ around the minimum of $G$. For $\Delta G^\circ=-8.5$ kJ/mol, 43.9\% of the gallium is deposited. The equilibrium pressures are 4.28 Torr of GaCl, 2.98 Torr of As$_4$, 749 Torr of H$_2$ and 3.34 Torr of HCl. Since 1 bar is 750 Torr, these pressures give
\begin{equation}
Q=\frac{3.34/4.28}{(2.98/750)^{1/4}(749/750)^{1/2}}
\simeq\frac{0.78}{0.25}\simeq3.1 ,
\end{equation}
in agreement with $K$. The same minimization with the Gibbs energy in error gives the other two rows:
\begin{center}
\begin{tabular}{lcc}
$\Delta G^\circ$ used (kJ/mol) & $K$ & Ga deposited\\
$-13.5$ & 6.07 & 59.7\%\\
$-8.5$ & 3.11 & 43.9\%\\
$-3.5$ & 1.60 & 29.1\%
\end{tabular}
\end{center}
Each step in $K$ is a factor of 1.95. The deposited fraction changes less, by factors of about 1.4 upwards and 1.5 downwards.

\subsection*{Why the deposit changes less than $K$}

The response of the deposit follows from $\ln Q=\ln K$ at fixed feed, temperature and pressure. Let $\Delta\nu=\sum_i\nu_i$, so that $dN/d\xi=\Delta\nu$. Differentiating $\ln Q=\sum_i\nu_i(\ln n_i-\ln N+\ln P-\ln p^\circ)$ gives
\begin{equation}
S\equiv\frac{d\ln Q}{d\xi}
=\sum_i\nu_i\left(\frac{\nu_i}{n_i}-\frac{\Delta\nu}{N}\right)
=\sum_i\frac{\nu_i^2}{n_i}-\frac{(\Delta\nu)^2}{N}.
\label{eq:S}
\end{equation}
Along the line of equilibria $d\ln K=S\,d\xi$. The deposited fraction is $f=\xi/n^0_{\rm GaCl}$, and therefore
\begin{equation}
\frac{df}{d\ln K}=\frac{1}{n^0_{\rm GaCl}S}.
\end{equation}
For the example, $\xi=0.439\times0.010=0.00439$ mol. This leaves 0.00561 mol GaCl, 0.00390 mol As$_4$ and 0.983 mol H$_2$, and it produces 0.00439 mol HCl. With $\Delta\nu=-\tfrac34$ and $N\simeq0.997$ mol, the terms of Eq.~(\ref{eq:S}), in the order GaCl, As$_4$, H$_2$, HCl and total, are
\begin{equation}
S\simeq178+16+0.3+228-0.6\simeq422\ \text{mol}^{-1}.
\end{equation}
Hence $df/d\ln K\simeq1/(0.010\times422)\simeq0.237$. A shift of 0.668 in $\ln K$ should move $f$ by about $0.237\times0.668=0.158$, or 16 percentage points. The full minimization, before rounding the fractions, gives 15.9 points upwards and 14.8 downwards, so the linear estimate works well here for $f$, although it was poor for $K$.

For a feed without HCl, the smaller relative change of $f$ is general for this reaction. In that case $n_{\rm HCl}=\xi$, and
\begin{equation}
\frac{d\ln f}{d\ln K}=\frac{1}{\xi S},\qquad
\xi S=1+\xi\left(\frac{1}{n_{\rm GaCl}}+\frac{1}{16n_{\rm As_4}}
+\frac{1}{4n_{\rm H_2}}-\frac{9}{16N}\right).
\end{equation}
Because $n_{\rm GaCl}<N$, the first term in the bracket exceeds the last. The bracket is positive, $\xi S>1$, and $f$ changes by a smaller factor than $K$.

\subsection*{A feed near the border}

This protection is no longer guaranteed when the feed already contains the product gas. Take a model reaction with the same coefficients at 900 K, but with $\Delta G^\circ=+4$ kJ/mol, a round value chosen to lie near the border and not meant for GaAs. Let the feed hold 0.03, 0.004, 0.90 and 0.002 mol of the gases that stand for GaCl, As$_4$, H$_2$ and HCl, at 152 Torr. The total is 0.936 mol, and the feed has
\begin{equation}
Q=\frac{0.002/0.03}
{\left(\dfrac{0.004}{0.936}\,\dfrac{152}{750}\right)^{1/4}
\left(\dfrac{0.90}{0.936}\,\dfrac{152}{750}\right)^{1/2}}
\simeq0.88 .
\end{equation}
The true constant is $K=e^{-4/7.483}=0.59$. Since $Q>K$, solid is etched, and minimizing $G$ gives a loss of 0.63 mmol. If the Gibbs energy used is 5 kJ/mol too low, it becomes $-1$ kJ/mol and $K=1.14$. Now $Q<K$, and the calculation predicts a deposit of 0.53 mmol. The factor in $K$ is still 1.95, but the sign of the predicted process has changed.

This reversal occurs when the feed's $Q$ lies between the true and the used $K$. With an uncertainty of 5 kJ/mol at 900 K, a predicted direction is therefore secure against this error only if $Q$ differs from the calculated $K$ by more than a factor of 1.95.

\section{Comparison with other errors}

A wrong temperature also changes $K$. If $\Delta H^\circ$ and $\Delta S^\circ$ are constant over a short interval, $\ln K=-\Delta H^\circ/RT+\Delta S^\circ/R$, and subtracting its values at two temperatures gives
\begin{equation}
\ln\frac{K(T_2)}{K(T_1)}=-\frac{\Delta H^\circ}{R}
\left(\frac1{T_2}-\frac1{T_1}\right).
\end{equation}
For the GaAs example, going from 900 to 910 K multiplies $K$ by 0.83. To find the temperature rise that divides $K$ by 1.95, set the left side equal to $-|\delta|/RT_1$. This gives $1/T_2=(1/T_1)(1+|\delta|/\Delta H^\circ)$, or
\begin{equation}
T_2=\frac{900\ \text{K}}{1-5/130}=936\ \text{K}.
\end{equation}
In this reaction, a Gibbs energy that is 5 kJ/mol too high thus lowers the calculated $K$ as much as a temperature set 36 K too high. A smaller $|\Delta H^\circ|$ would make the equivalent temperature error larger.

The example also leaves out other gas species. The amounts of two of them, As$_2$ and GaCl$_3$, can be estimated from the equilibrium pressures already found. For $\mathrm{As_4}\rightleftharpoons2\mathrm{As_2}$, a rough Gibbs energy of 95 kJ/mol gives $p_{\rm As_2}/p^\circ=(e^{-95/7.483}\,p_{\rm As_4}/p^\circ)^{1/2}$. The arsenic atoms in As$_2$ then amount to 1.4\% of those in As$_4$. For $\mathrm{GaCl}+2\mathrm{HCl}\rightleftharpoons\mathrm{GaCl_3}+\mathrm{H_2}$, a rough value of $-40$ kJ/mol gives
\begin{equation}
\frac{p_{\rm GaCl_3}}{p_{\rm GaCl}}
=e^{40/7.483}\,\frac{(p_{\rm HCl}/p^\circ)^2}{p_{\rm H_2}/p^\circ}
\simeq0.4\%.
\end{equation}
These inputs are themselves uncertain. Making each Gibbs energy 10 kJ/mol more favourable to the side product raises the two ratios to 2.7\% and 1.6\%. Departures from ideal-gas behaviour are of relative order $|B|P/RT$, where $B$ is a second virial coefficient. An assumed size of 100 cm$^3$/mol gives 0.14\%. For this feed at 900 K, all three effects are small beside a factor of 1.95. The As$_2$ ratio grows quickly with temperature, to roughly 6\% at 1000 K and 20\% at 1100 K, so As$_2$ cannot be left out in the same way at higher temperatures.

Hydride epitaxy of GaAs is commonly run near atmospheric pressure in hydrogen, at very roughly 900 to 1100 K, so the example lies at the cool end. A real reactor also need not reach equilibrium. Gas transport and surface reactions take time, and a gas that starts from this feed at uniform temperature and pressure may deposit anything from almost nothing up to the equilibrium limit, which is 44\% for the assumed $\Delta G^\circ$ of $-8.5$ kJ/mol. The model does not say where in that range a reactor operates, and 44\% is not a growth rate. For a given feed, temperature and pressure, the Gibbs energy fixes the limit and the direction of the reaction. An error in it shifts the limit, and near the border it can also reverse the direction.
